# Size-dependent torsion and bending of foam rods

## Result

A homogeneous isotropic elastic solid has the energy density

$$w=\tfrac12\lambda(\operatorname{tr}\varepsilon)^2+\mu\,\varepsilon:\varepsilon+\mu l^2\,\chi:\chi ,$$

where $\varepsilon$ is the small-strain tensor, $\boldsymbol\theta=\tfrac12\nabla\times\mathbf u$ is the rotation, $\chi_{ij}=\tfrac12(\partial_i\theta_j+\partial_j\theta_i)$ is the symmetric curvature and $l$ is a material length. This is modified couple-stress theory, and the factor $\mu l^2$ fixes the convention for $l$.

**Torsion.** A circular rod of radius $a$ has the torsional rigidity (torque divided by twist per length)

$$D=\frac{\pi\mu a^4}{2}\left(1+\frac{6l^2}{a^2}\right).$$

**Bending.** In the beam model defined in step 4, a rectangular beam of thickness $h$, area $A$ and second moment of area $I$ has the bending rigidity (moment divided by curvature)

$$B=EI+\mu Al^2=EI\left(1+\frac{6l^2}{(1+\nu)h^2}\right).$$

## Problem

A closed-cell polymer foam is modelled as the solid above. Two rods of this model foam give the following readings.

| Rod | Radius | Torsional rigidity |
|---|---|---|
| 1 | 3 mm | 2970 N mm² |
| 2 | 9 mm | 210000 N mm² |

1. Derive the formula for $D$, and find $\mu$ and $l$.
2. A third rod has radius 2 mm and length 50 mm. Find its angle of twist under a torque of 0.5 N mm, and compare it with the classical value for the same $\mu$.
3. A strip of the same foam has thickness 2 mm, width 6 mm and an assumed Poisson ratio of 0.3. Find its bending rigidity in the beam model.

In torsion, the in-plane displacements of both end faces are prescribed as rigid rotations. The end faces are free to move axially, and the lateral surface is free of load.

## Solution

### Step 1: torsional rigidity

Let $z$ run along the rod axis and let $\tau$ be the twist per length. Take the displacement

$$\mathbf u=(-\tau yz,\ \tau xz,\ 0).$$

The nonzero strains are $\varepsilon_{xz}=-\tau y/2$ and $\varepsilon_{yz}=\tau x/2$, together with their symmetric partners. With $r^2=x^2+y^2$ this gives $\varepsilon:\varepsilon=\tau^2r^2/2$ and $\operatorname{tr}\varepsilon=0$.

The rotation is $\boldsymbol\theta=(-\tau x/2,\,-\tau y/2,\,\tau z)$, so

$$\chi=\operatorname{diag}\left(-\tfrac{\tau}{2},-\tfrac{\tau}{2},\tau\right),\qquad \chi:\chi=\tfrac32\tau^2 .$$

Integration over the cross-section gives the energy per length:

$$\frac{\mu\tau^2}{2}\int_0^a r^2\,2\pi r\,dr+\frac32\mu l^2\tau^2\,\pi a^2
=\frac{\tau^2}{2}\left(\frac{\pi\mu a^4}{2}+3\pi\mu a^2l^2\right).$$

The torque is the derivative of this energy with respect to $\tau$. The bracket is therefore $D$, which is the stated formula.

**The field is the equilibrium field.** Add any smooth displacement $\mathbf v$ with $v_x=v_y=0$ on the end faces. The part of the energy density linear in $\mathbf v$ has two terms. The strain term is

$$2\mu\,\varepsilon:\varepsilon(\mathbf v)=\mu\tau\left[\partial_z(xv_y-yv_x)+(x\partial_y-y\partial_x)v_z\right].$$

The first part integrates to values on the end faces, which vanish. The second part is a derivative with respect to the polar angle, so its integral over each circular section vanishes.

The curvature term follows from $\nabla\cdot\boldsymbol\theta(\mathbf v)=0$:

$$2\mu l^2\,\chi:\chi(\mathbf v)=3\mu l^2\tau\,\partial_z\theta_z(\mathbf v).$$

It also integrates to end values. These vanish because $\theta_z(\mathbf v)=\tfrac12(\partial_xv_y-\partial_yv_x)$ contains in-plane derivatives of $v_x$ and $v_y$, which are zero on the end faces. What remains is the energy of $\mathbf v$ itself, which is not negative for $\mu>0$ and $3\lambda+2\mu>0$. The chosen field thus minimises the energy.

### Step 2: modulus and length from the readings

Divide $D$ by $a^2$:

$$Q=\frac{D}{a^2}=\frac{\pi\mu}{2}\left(a^2+6l^2\right).$$

This is a straight line in $a^2$. Two rods determine it:

$$\mu=\frac{2(Q_2-Q_1)}{\pi(a_2^2-a_1^2)},\qquad
l^2=\frac{a_2^2Q_1-a_1^2Q_2}{6(Q_2-Q_1)} .$$

The readings give

- $Q_1$ = (2970 N mm²)/(3 mm)² = 330.0 N
- $Q_2$ = (210000 N mm²)/(9 mm)² = 2593 N

and hence

- $\mu$ = 20.0 MPa
- $l$ = 0.500 mm

The classical formula applied to a single rod would return the apparent modulus $2D/(\pi a^4)=\mu(1+6l^2/a^2)$. This is 23.3 MPa for rod 1 and 20.4 MPa for rod 2, so the thinner rod appears stiffer.

### Step 3: twist of the third rod

The size factor is $1+6l^2/a_3^2$ = 1.38, and the rigidity is

$D_3$ = 692 N mm².

For length $L$ and torque $M$, the angle of twist is $\varphi=ML/D_3$:

$\varphi$ = (0.5 N mm)(50 mm)/(692 N mm²) = 0.0362 rad.

Setting $l=0$ at the same $\mu$ gives 0.0497 rad. The couple-stress term reduces the twist by the size factor.

### Step 4: bending rigidity

Let $x$ now run along the beam and $z$ through its thickness, and let $\kappa$ be the curvature of the axis. The beam model rests on two premises:

- The strain energy density is that of uniaxial stress, $\tfrac12E\varepsilon_{xx}^2$, with $E=2\mu(1+\nu)$.
- Cross-sections stay plane, undeformed and normal to the axis when $\chi$ is formed, so $\mathbf u=(-\kappa xz,\ 0,\ \kappa x^2/2)$. Lateral curvature due to Poisson contraction is left out of $\chi$.

For $\nu=0$ both energy terms follow from this one displacement field, since then $\lambda=0$ and $E=2\mu$.

The field gives $\varepsilon_{xx}=-\kappa z$ and $\theta_y=-\kappa x$. Hence $\chi_{xy}=\chi_{yx}=-\kappa/2$ and $\chi:\chi=\kappa^2/2$. The energy per length is

$$\frac{E\kappa^2}{2}\int z^2\,dA+\frac{\mu l^2\kappa^2}{2}A=\frac{\kappa^2}{2}\left(EI+\mu Al^2\right).$$

Its derivative with respect to $\kappa$ is the bending moment, so $B=EI+\mu Al^2$. For a rectangle $I=Ah^2/12$, and

$$\frac{\mu Al^2}{EI}=\frac{12\,l^2}{2(1+\nu)h^2}=\frac{6l^2}{(1+\nu)h^2}.$$

For the strip:

- $EI$ = (52.0 MPa)(4.00 mm⁴) = 208 N mm²
- $\mu Al^2$ = (20.0 MPa)(12.0 mm²)(0.500 mm)² = 60.1 N mm²
- $B$ = 268 N mm²

The size factor in bending is 1.29.

## Answers

1. $\mu$ = 20.0 MPa and $l$ = 0.500 mm.
2. $\varphi$ = 0.0362 rad, against 0.0497 rad classically.
3. $B$ = 268 N mm² in the beam model.